**Renormalized singles as a Hartree-Fock trace change, with PAW core-valence exchange**

For a closed shell, the program evaluates ΔE = 2[Σ μ_k − Σ f_ii], where f is the Hartree-Fock matrix in Kohn-Sham orbitals, μ_k are its lowest eigenvalues and f_ii its occupied diagonal elements. A small Fock-space model asserts that single excitations couple through f and that the trace change is the ground-state energy shift of the pure one-body Hamiltonian. For F₂ with PBE orbitals in cc-pVTZ, further assertions cover the bare second order, the rotation equation, the fourth-order remainder, the Hartree-Fock energy change and two routes to the direct RPA energy. The core-valence matrix is K = Σ PᵀXP, with P the partial-wave coefficients and X the radial exchange integrals; X, its angular factors and the compensation-charge identity are tested on atomic functions. The output gives ΔE = −0.0184 Ha with frozen cores, and −0.0725 Ha when core-valence exchange is omitted. Rebuilding K from one, two and up to three partial waves per channel gives −0.0481, −0.0350 and −0.0185 Ha. The last value is asserted to lie within 1% of the reference from Gaussian integrals with the same atomic cores. The other PAW terms in F₂ are represented by their all-electron values.

## Numerical check

```python
"""Renormalized singles as a trace change, with PAW core-valence exchange.

Result under test: for the Hartree-Fock matrix f in Kohn-Sham (KS) orbitals,
  dE = 2 * [sum of lowest n_occ eigenvalues of f - sum_i f_ii]
is the energy of all pure one-body terms beyond E_EXX (closed shell).
The core part of exchange is K_mn = sum_ij P_im X_ij P_jn in each PAW sphere:
P = projections on partial waves, X = radial core-valence exchange integrals.
System: F2, PBE orbitals, cc-pVTZ.  Hartree atomic units throughout.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.interpolate import CubicSpline
from scipy.constants import physical_constants
from sympy.physics.wigner import wigner_3j
from pyscf import gto, scf, dft, ao2mo

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def show(label, value, unit="Ha", digits=6):
    print(f"{label}: {value:.{digits}f} {unit}")


# ---------- Fock-space model: 3 fermions in 6 spin orbitals ----------
def fock_space_test():
    rng = np.random.default_rng(4)
    n, n_el = 6, 3
    lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ann = []
    for p in range(n):
        op = np.eye(1)
        for q in range(n):
            op = np.kron(op, sign if q < p else lower if q == p else one)
        ann.append(op)
    h = rng.normal(size=(n, n))
    h = (h + h.T) / 2 + np.diag(2.0 * np.arange(n))
    fac = rng.normal(size=(4, n, n)) * 0.3
    fac = (fac + fac.transpose(0, 2, 1)) / 2
    eri = np.einsum("kpq,krs->pqrs", fac, fac)
    ham = sum(h[p, q] * ann[p].T @ ann[q] for p in range(n) for q in range(n))
    for p in range(n):
        for q in range(n):
            for r in range(n):
                for s in range(n):
                    ham = ham + 0.5 * eri[p, q, r, s] * (
                        ann[p].T @ ann[r].T @ ann[s] @ ann[q])
    phi = np.zeros(2**n)
    phi[0] = 1.0
    for p in reversed(range(n_el)):
        phi = ann[p].T @ phi
    o = slice(0, n_el)
    f = h + np.einsum("pqii->pq", eri[:, :, o, o]) \
        - np.einsum("piiq->pq", eri[:, o, o, :])
    for i in range(n_el):
        for a in range(n_el, n):
            single = ann[a].T @ ann[i] @ phi
            assert abs(single @ ham @ phi - f[a, i]) < 1e-11
    e_ref = phi @ ham @ phi
    one_body = sum(f[p, q] * ann[p].T @ ann[q] for p in range(n) for q in range(n))
    number = np.diag(sum(a.T @ a for a in ann))
    sector = np.where(np.abs(number - n_el) < 1e-9)[0]
    shift = e_ref - np.trace(f[o, o])
    ground = np.linalg.eigvalsh(one_body[np.ix_(sector, sector)])[0] + shift
    change = np.linalg.eigvalsh(f)[:n_el].sum() - np.trace(f[o, o])
    assert abs(ground - e_ref - change) < 1e-10
    return ground - e_ref, change


model_many_body, model_trace = fock_space_test()

# ---------- F2: KS orbitals and the Hartree-Fock matrix ----------
bond, r_sphere, basis = 2.7, 1.3, "cc-pvtz"
mol = gto.M(atom=[["F", (0, 0, -bond / 2)], ["F", (0, 0, bond / 2)]],
            unit="Bohr", basis=basis, verbose=0)
ks = dft.RKS(mol)
ks.xc, ks.conv_tol, ks.conv_tol_grad = "pbe", 1e-11, 1e-6
ks.kernel()
assert ks.converged
C, eps = ks.mo_coeff, ks.mo_energy
n_occ, n_core = mol.nelectron // 2, 2
n_val = n_occ - n_core
dm_core = 2 * C[:, :n_core] @ C[:, :n_core].T
dm_val = 2 * C[:, n_core:n_occ] @ C[:, n_core:n_occ].T
dm = dm_core + dm_val
hf = scf.RHF(mol)
J, K = hf.get_jk(mol, np.array([dm_core, dm_val]))


def to_mo(matrix):
    return C.T @ matrix @ C


f_all = to_mo(hf.get_hcore() + J[0] + J[1] - 0.5 * (K[0] + K[1]))
v_xc = ks._numint.nr_rks(mol, ks.grids, ks.xc, dm)[2]
v_xc_val = ks._numint.nr_rks(mol, ks.grids, ks.xc, dm_val)[2]
f_from_ks = np.diag(eps) + to_mo(-0.5 * (K[0] + K[1]) - v_xc)
assert np.abs(f_all - f_from_ks).max() < 5e-5   # limited by SCF convergence

f = f_all[n_core:, n_core:]
eps_v = eps[n_core:]
K_core = 0.5 * to_mo(K[0])[n_core:, n_core:]


def trace_change(matrix, n):
    return 2 * (np.linalg.eigvalsh(matrix)[:n].sum() - np.trace(matrix[:n, :n]))


dE = trace_change(f, n_val)
dE_all = trace_change(f_all, n_occ)
assert dE_all <= dE <= 0

# bare second order, against the curvature of the eigenvalue sum
delta_ks = eps_v[None, n_val:] - eps_v[:n_val, None]
bare = -2 * np.sum(f[:n_val, n_val:]**2 / delta_ks)


def eigen_sum(lam):
    mix = np.diag(eps_v) + lam * (f - np.diag(eps_v))
    return 2 * np.linalg.eigvalsh(mix)[:n_val].sum()


lam = 0.003
curvature = (eigen_sum(lam) - 2 * eigen_sum(0) + eigen_sum(-lam)) / (2 * lam**2)
assert abs(curvature / bare - 1) < 2e-3

# semicanonical second order, Riccati equation and fourth-order remainder
e_o, U_o = np.linalg.eigh(f[:n_val, :n_val])
e_v, U_v = np.linalg.eigh(f[n_val:, n_val:])
f_ov = U_o.T @ f[:n_val, n_val:] @ U_v
gap = e_v[:, None] - e_o[None, :]
assert gap.min() > 0
rse = -2 * np.sum(f_ov.T**2 / gap)
t1 = -f_ov.T / gap
t = t1.copy()
for _ in range(100):
    t = (-f_ov.T + t @ f_ov @ t) / gap
assert abs(2 * np.trace(f_ov @ t) - dE) < 1e-9
fourth = 2 * np.trace(f_ov @ ((t1 @ f_ov @ t1) / gap))
norm = t1.T @ t1
assert fourth >= 2 * gap.min() * np.trace(norm @ norm) > 0
s = 0.2
scaled = np.block([[np.diag(e_o), s * f_ov], [s * f_ov.T, np.diag(e_v)]])
assert abs((trace_change(scaled, n_val) - s**2 * rse) / s**4 / fourth - 1) < 0.02

# change of the Hartree-Fock total energy is a different quantity
C_new = C @ np.linalg.eigh(f_all)[1][:, :n_occ]
dm_new = 2 * C_new @ C_new.T
d_dm = dm_new - dm
j_d, k_d = hf.get_jk(mol, d_dm)
quadratic = 0.5 * np.sum(d_dm * (j_d - 0.5 * k_d))
e_exx = hf.energy_tot(dm)
hf_change = hf.energy_tot(dm_new) - e_exx
assert abs(hf_change - dE_all - quadratic) < 1e-8
hf.conv_tol = 1e-10
e_hf = hf.kernel(dm0=dm)
assert hf.converged and e_hf <= e_exx + hf_change + 1e-8

# core-valence exchange energy as the cross term of total exchange
def exchange_energy(density, k_matrix):
    return -0.25 * np.sum(density * k_matrix)


cross = exchange_energy(dm, K[0] + K[1]) - exchange_energy(dm_core, K[0]) \
    - exchange_energy(dm_val, K[1])
e_x_cv = -2 * np.trace(K_core[:n_val, :n_val])
assert abs(cross - e_x_cv) < 1e-9

# ---------- direct RPA with frozen core, by two roads ----------
Co, Cv = C[:, n_core:n_occ], C[:, n_occ:]
kernel = 2 * ao2mo.kernel(mol, (Co, Cv, Co, Cv), compact=False)
d = delta_ks.ravel()
root = np.sqrt(d)
omega2 = np.linalg.eigvalsh(np.diag(d**2) + 2 * root[:, None] * kernel * root)
e_rpa = 0.5 * (np.sqrt(omega2).sum() - d.sum() - np.trace(kernel))
x, w = np.polynomial.legendre.leggauss(40)
e_rpa_freq = 0.0
for u, wu in zip((1 + x) / (1 - x), 2 * w / (1 - x)**2):
    q = np.sqrt(2 * d / (d**2 + u**2))
    m = q[:, None] * kernel * q
    e_rpa_freq += wu / (2 * np.pi) * (
        np.linalg.slogdet(np.eye(d.size) + m)[1] - np.trace(m))
assert abs(e_rpa - e_rpa_freq) < 2e-5

# ---------- spherical F atom: core orbital and partial waves ----------
# The charge only makes the electron count even; occupations sum to 9.
atom = gto.M(atom="F 0 0 0", charge=-1, basis=basis, verbose=0)
ks_at = dft.RKS(atom)
ks_at.xc, ks_at.conv_tol = "pbe", 1e-10


def spherical_occupation(mo_energy=None, mo_coeff=None):
    occ = np.zeros(len(mo_energy))
    order = np.argsort(mo_energy)
    occ[order[:2]] = 2.0
    occ[order[2:5]] = 5.0 / 3.0
    return occ


ks_at.get_occ = spherical_occupation
ks_at.kernel()
assert ks_at.converged
fock_at, S_at = ks_at.get_fock(dm=ks_at.make_rdm1()), atom.intor("int1e_ovlp")
loc = atom.ao_loc_nr()


def ao_index(l, component):
    return np.array([loc[b] + k * (2 * l + 1) + component
                     for b in range(atom.nbas) if atom.bas_angular(b) == l
                     for k in range(atom.bas_nctr(b))])


axial = {l: ao_index(l, (0, 2, 2)[l]) for l in range(3)}
coef = {l: eigh(fock_at[np.ix_(i, i)], S_at[np.ix_(i, i)])[1]
        for l, i in axial.items()}
first = {0: 1, 1: 0, 2: 0}          # skip the 1s core among the s waves


def radial_waves(l, r):
    points = np.zeros((len(r), 3))
    points[:, 2] = r
    values = atom.eval_gto("GTOval_sph", points)[:, axial[l]]
    return values @ coef[l] / np.sqrt((2 * l + 1) / (4 * np.pi))


def pseudo_waves(l, r):
    """Polynomials matching value, slope and curvature at the sphere."""
    step = 0.01
    a, b, c = radial_waves(l, r_sphere + step * np.array([-1., 0., 1.]))
    target = np.array([b, (c - a) / (2 * step), (a - 2 * b + c) / step**2])
    e = l + 2.0 * np.arange(3)
    match = np.array([r_sphere**e, e * r_sphere**(e - 1),
                      e * (e - 1) * r_sphere**(e - 2)])
    return r[:, None]**e @ np.linalg.solve(match, target)


def radial_coulomb(r, a, b, L):
    inner = CubicSpline(r, a * r**(L + 2.0)).antiderivative()(r)
    outer = CubicSpline(r, a * r**(1.0 - L)).antiderivative()(r)
    potential = inner / r**(L + 1.0) + (outer[-1] - outer) * r**L
    return CubicSpline(r, b * potential * r**2).integrate(r[0], r[-1])


def shell_exchange(r, wave_i, wave_j, l, shell, l_shell):
    return sum((2 * l_shell + 1) * float(wigner_3j(l, L, l_shell, 0, 0, 0)**2)
               * radial_coulomb(r, wave_i * shell, wave_j * shell, L)
               for L in range(abs(l - l_shell), l + l_shell + 1, 2))


r_in = np.linspace(1e-5, r_sphere, 1201)
r_full = np.concatenate([r_in, np.linspace(r_sphere, 12, 5001)[1:]])
core_in = radial_waves(0, r_in)[:, 0]
core_outside = 1 - CubicSpline(r_in, (core_in * r_in)**2).integrate(r_in[0], r_sphere)

# X_ij in the sphere against Gaussian integrals over all space
core_vec = np.zeros(atom.nao)
core_vec[axial[0]] = coef[0][:, 0]
hf_at = scf.RHF(atom)
k_1s = hf_at.get_jk(atom, np.outer(core_vec, core_vec))[1]
X = {}
x_error = 0.0
for l in range(3):
    waves = radial_waves(l, r_in)[:, first[l]:]
    n_w = waves.shape[1]
    X[l] = np.array([[shell_exchange(r_in, waves[:, i], waves[:, j], l, core_in, 0)
                      for j in range(n_w)] for i in range(n_w)])
    c = coef[l][:, first[l]:]
    exact = c.T @ k_1s[np.ix_(axial[l], axial[l])] @ c
    x_error = max(x_error, np.abs(X[l] - exact).max())
assert x_error < 1e-4               # core tail outside the sphere

# general angular factor, tried on a closed p shell
dm_p = np.zeros((atom.nao, atom.nao))
for component in range(3):
    vec = np.zeros(atom.nao)
    vec[ao_index(1, component)] = coef[1][:, 0]
    dm_p += np.outer(vec, vec)
k_2p = hf_at.get_jk(atom, dm_p)[1]
shell_p = radial_waves(1, r_full)[:, 0]
for l in range(3):
    wave = radial_waves(l, r_full)[:, first[l]]
    c = coef[l][:, first[l]]
    exact = c @ k_2p[np.ix_(axial[l], axial[l])] @ c
    assert abs(shell_exchange(r_full, wave, wave, l, shell_p, 1) - exact) < 1e-5

# valence pair densities with compensation charge
inside = r_full <= r_sphere + 1e-12
for l_b, L in ((0, 0), (1, 1)):
    ia, ib = first[0], first[l_b]
    pair = radial_waves(0, r_full)[:, ia] * radial_waves(l_b, r_full)[:, ib]
    smooth = np.where(inside, pseudo_waves(0, r_full)[:, ia]
                      * pseudo_waves(l_b, r_full)[:, ib], pair)
    shape = np.where(inside, r_full**L * (1 - (r_full / r_sphere)**2)**2, 0)

    def moment(y):
        return CubicSpline(r_in, (y * r_full**(L + 2))[inside]).integrate(
            r_in[0], r_sphere)

    total = smooth + shape * moment(pair - smooth) / moment(shape)
    paw = radial_coulomb(r_full, total, total, L) \
        + radial_coulomb(r_in, pair[inside], pair[inside], L) \
        - radial_coulomb(r_in, total[inside], total[inside], L)
    assert abs(paw - radial_coulomb(r_full, pair, pair, L)) < 1e-6

# ---------- PAW core-valence exchange matrix in F2 ----------
xq, wq = np.polynomial.legendre.leggauss(50)
rq, wq = r_sphere * (xq + 1) / 2, wq * r_sphere / 2
ct, wt = np.polynomial.legendre.leggauss(24)
ang = 2 * np.pi * np.arange(12) / 12
ct_g, ph_g = [g.ravel() for g in np.meshgrid(ct, ang, indexing="ij")]
w_ang = np.repeat(wt, 12) * 2 * np.pi / 12
st_g = np.sqrt(1 - ct_g**2)
nx, ny, nz = st_g * np.cos(ph_g), st_g * np.sin(ph_g), ct_g
c1, c2 = np.sqrt(3 / (4 * np.pi)), np.sqrt(15 / (4 * np.pi))
harmonics = [(0, np.full(nx.size, np.sqrt(1 / (4 * np.pi)))),
             (1, c1 * nx), (1, c1 * ny), (1, c1 * nz),
             (2, c2 * nx * ny), (2, c2 * ny * nz), (2, c2 * nx * nz),
             (2, c2 * (nx**2 - ny**2) / 2),
             (2, np.sqrt(5 / (16 * np.pi)) * (3 * nz**2 - 1))]
directions = np.stack([nx, ny, nz], axis=1)
channels = []
for center in mol.atom_coords():
    points = (center + rq[:, None, None] * directions).reshape(-1, 3)
    psi = (mol.eval_gto("GTOval_sph", points) @ C[:, n_core:]).reshape(
        rq.size, nx.size, -1)
    for l, Y in harmonics:
        channels.append((l, np.einsum("rak,a->rk", psi, w_ang * Y)))


def paw_core_exchange(n_waves):
    weight = (wq * rq**2)[:, None]
    shape = ((1 - (rq / r_sphere)**2)**2)[:, None]
    result = np.zeros_like(f)
    for l, component in channels:
        pick = slice(first[l], first[l] + n_waves)
        waves, smooth = radial_waves(l, rq)[:, pick], pseudo_waves(l, rq)[:, pick]
        projector = shape * smooth @ np.linalg.inv(smooth.T @ (weight * shape * smooth))
        P = np.linalg.solve(projector.T @ (weight * waves),
                            projector.T @ (weight * component))
        n_w = waves.shape[1]
        result += P.T @ X[l][:n_w, :n_w] @ P
    return result


dm_atomic = np.kron(np.eye(2), np.outer(core_vec, core_vec))
K_atomic = to_mo(hf.get_jk(mol, dm_atomic)[1])[n_core:, n_core:]
dE_atomic = trace_change(f + K_core - K_atomic, n_val)
paw_rows = []
for n_waves in (1, 2, 3):
    K_paw = paw_core_exchange(n_waves)
    error = np.abs(K_paw - K_atomic)
    paw_rows.append((n_waves, error[:n_val, :n_val].max(),
                     error[:n_val, n_val:].max(),
                     trace_change(f + K_core - K_paw, n_val),
                     -2 * np.trace(K_paw[:n_val, :n_val])))
assert paw_rows[2][1] < 1e-3 and paw_rows[2][1] < paw_rows[0][1]
assert paw_rows[2][2] < paw_rows[0][2]
assert abs(paw_rows[2][3] - dE_atomic) < 0.01 * abs(dE_atomic)

dE_no_core = trace_change(f + K_core, n_val)
f_pbe_core = (np.diag(eps) + to_mo(-0.5 * K[1] - v_xc_val))[n_core:, n_core:]
dE_pbe_core = trace_change(f_pbe_core, n_val)

# ---------- numbers for the text ----------
show("Fock-space model, many-body energy change", model_many_body, "model units")
show("Fock-space model, trace change", model_trace, "model units")
show("F-F separation", bond, "bohr", 2)
show("PAW sphere radius", r_sphere, "bohr", 2)
print("Basis functions in F2:", mol.nao)
print("Occupied valence orbitals:", n_val)
show("KS gap (PBE)", delta_ks.min())
show("Gap between semicanonical blocks of f", gap.min())
show("Largest |f_ia|, valence to virtual", np.abs(f[:n_val, n_val:]).max())
show("E_EXX with PBE orbitals", e_exx)
show("Self-consistent HF energy", e_hf)
show("RPA correlation energy, frozen core", e_rpa)
show("RPA correlation energy, frequency integral", e_rpa_freq)
show("Bare second-order singles", bare)
show("Semicanonical second-order rSE", rse)
show("Fourth-order remainder", fourth)
show("Trace change dE, frozen core", dE)
show("Trace change dE, frozen core", dE * HARTREE_EV, "eV", 4)
show("Trace change, all electrons", dE_all)
show("Quadratic term of HF energy change", quadratic)
show("HF energy change after one diagonalization", hf_change)
show("E_EXX + RPA + dE", e_exx + e_rpa + dE)
show("Core-valence exchange energy", e_x_cv)
show("dE without core-valence exchange", dE_no_core)
show("dE with core-valence exchange and correlation at PBE level", dE_pbe_core)
print(f"Core norm outside sphere: {core_outside:.2e}")
print(f"Largest error of X_ij from sphere cutoff: {x_error:.2e} Ha")
show("X for 2s-2s", X[0][0, 0])
show("X for 2p-2p", X[1][0, 0])
show("dE with atomic frozen cores, Gaussian integrals", dE_atomic)
for n_waves, err_oo, err_ov, value, energy in paw_rows:
    print(f"PAW, up to {n_waves} waves per channel: dE = {value:.6f} Ha")
    print(f"  core-valence exchange energy = {energy:.6f} Ha")
    print(f"  max K error: occ-occ {err_oo:.2e} Ha, occ-virt {err_ov:.2e} Ha")
print("tests ok")
```

Output:

```
Fock-space model, many-body energy change: -0.583257 model units
Fock-space model, trace change: -0.583257 model units
F-F separation: 2.70 bohr
PAW sphere radius: 1.30 bohr
Basis functions in F2: 60
Occupied valence orbitals: 7
KS gap (PBE): 0.127187 Ha
Gap between semicanonical blocks of f: 0.732849 Ha
Largest |f_ia|, valence to virtual: 0.100058 Ha
E_EXX with PBE orbitals: -198.726255 Ha
Self-consistent HF energy: -198.749630 Ha
RPA correlation energy, frozen core: -0.782580 Ha
RPA correlation energy, frequency integral: -0.782580 Ha
Bare second-order singles: -0.024304 Ha
Semicanonical second-order rSE: -0.018438 Ha
Fourth-order remainder: 0.000015 Ha
Trace change dE, frozen core: -0.018423 Ha
Trace change dE, frozen core: -0.5013 eV
Trace change, all electrons: -0.020020 Ha
Quadratic term of HF energy change: -0.002465 Ha
HF energy change after one diagonalization: -0.022485 Ha
E_EXX + RPA + dE: -199.527258 Ha
Core-valence exchange energy: -0.801134 Ha
dE without core-valence exchange: -0.072455 Ha
dE with core-valence exchange and correlation at PBE level: -0.021374 Ha
Core norm outside sphere: 1.07e-06
Largest error of X_ij from sphere cutoff: 1.10e-05 Ha
X for 2s-2s: 0.092763 Ha
X for 2p-2p: 0.043127 Ha
dE with atomic frozen cores, Gaussian integrals: -0.018424 Ha
PAW, up to 1 waves per channel: dE = -0.048114 Ha
  core-valence exchange energy = -0.806818 Ha
  max K error: occ-occ 2.30e-03 Ha, occ-virt 1.47e-01 Ha
PAW, up to 2 waves per channel: dE = -0.035018 Ha
  core-valence exchange energy = -0.803399 Ha
  max K error: occ-occ 1.16e-03 Ha, occ-virt 1.21e-01 Ha
PAW, up to 3 waves per channel: dE = -0.018490 Ha
  core-valence exchange energy = -0.801621 Ha
  max K error: occ-occ 5.36e-04 Ha, occ-virt 2.95e-03 Ha
tests ok
```
